# Longitudinal Resistivity of a Degenerate Gas in the Lowest Landau Level: a program that tests the result

```python
"""Longitudinal resistivity of a 3D parabolic electron gas, lowest Landau level.

Result under test (one spin, fixed density n, point defects, Born approximation):
    rho_zz = m^2 gamma B^2 / (2 pi^3 hbar^5 n^2)
gamma : strength of white-noise disorder, <V(r)V(r')> = gamma delta(r-r')
l2    : squared magnetic length hbar/(e B);  kF = 2 pi^2 l2 n;  v = hbar kF/m
W     : backscattering rate.  Internally hbar = e = 1, so the inverse mass
is hbar^2/m in meV nm^2 and v means hbar*v in meV nm in the worked example.
Successive scatterings are treated as incoherent.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import circulant, expm
from scipy.optimize import brentq

pi = np.pi


def rho_formula(l2, n, mass, gamma):
    return gamma * mass**2 / (2 * pi**3 * l2**2 * n**2)


def lowest_orbital(l2, mass):
    """Ground orbital of the transverse Hamiltonian, by diagonalization."""
    h = np.sqrt(l2) / 20
    x = (np.arange(320) - 160) * h
    ham = np.diag(1 / (mass * h**2) + x**2 / (2 * mass * l2**2))
    ham += np.diag(np.full(319, -0.5 / (mass * h**2)), 1)
    ham += np.diag(np.full(319, -0.5 / (mass * h**2)), -1)
    energy, vec = np.linalg.eigh(ham)
    return x, h, energy[0], vec[:, 0] / np.sqrt(h)


def boltzmann_rho(l2, n, mass, gamma, forward_factor):
    """Solve the linear Boltzmann equation on all guiding centres."""
    x, h, energy, phi = lowest_orbital(l2, mass)
    v = 2 * pi**2 * l2 * n / mass
    step = 5                      # guiding centres are 5 grid points apart
    per_length = step * h / (2 * pi * l2)      # 1/Ly
    prob = phi**2
    overlap = np.array([np.sum(prob * np.roll(prob, step * j)) * h
                        for j in range(64)])
    rate = circulant(2 * pi * gamma * per_length * overlap / (2 * pi * v))
    gain = np.block([[forward_factor * rate, rate],
                     [rate, forward_factor * rate]])
    collision = np.diag(gain.sum(axis=1)) - gain
    velocity = np.r_[np.full(64, v), np.full(64, -v)]
    response = np.linalg.lstsq(collision, velocity, rcond=None)[0]
    sigma = velocity @ response / 64 / (2 * pi * l2) / (2 * pi * v)
    return 1 / sigma


def kubo_rho(l2, n, mass, gamma):
    """Kubo bubble, self-consistent Born self-energy, density held fixed."""
    c = gamma / (2 * pi * l2) * np.sqrt(mass / 2)
    edge = -(27 * c**2 / 4)**(1 / 3)
    kf = 2 * pi**2 * l2 * n
    ef = kf**2 / (2 * mass)

    def root(energy):             # square root of (energy - self-energy)
        y = np.roots([1, 0, energy, c])
        return 1j * y[np.argmin(y.imag)]

    def dos(energy):
        w = root(energy)
        return np.sqrt(mass / 2) * w.real / abs(w)**2 / (2 * pi**2 * l2)

    def density(mu):
        return quad(lambda s: 2 * s * dos(edge + s * s), 0,
                    np.sqrt(mu - edge), limit=200, epsrel=1e-7,
                    epsabs=1e-9 * n)[0]

    mu = brentq(lambda e: density(e) - n, edge + 1e-6 * ef, 4 * ef,
                xtol=1e-8 * ef)
    k = np.linspace(0, 8 * kf, 160001)
    im_green = (1 / (root(mu)**2 - k**2 / (2 * mass))).imag
    integral = 2 * trapezoid((k / mass * im_green)**2, k) / (2 * pi)
    return pi * 2 * pi * l2 / integral, mu, edge


def thermal_sigma(t):
    """sigma(T)/sigma(0) at fixed density; t = kB T / E_F."""
    def average(power, mu):
        return quad(lambda e: e**power / (4 * t * np.cosh((e - mu) / (2*t))**2),
                    0, mu + 40 * t, points=[mu], limit=200)[0]
    mu = brentq(lambda m: average(0.5, m) - 1, 0.5, 1.8)
    return average(1.0, mu)


# ---- tests in dimensionless units ----
mass0, n0, gamma0 = 0.7, 0.05, 0.02
for l2 in (1.0, 0.5):
    x, h, energy, phi = lowest_orbital(l2, mass0)
    assert abs(energy * 2 * mass0 * l2 - 1) < 2e-3
    # density at one point, summed over occupied orbitals
    kf = 2 * pi**2 * l2 * n0
    local = np.sum(phi[::5]**2) * 5 * h / (2 * pi * l2) * 2 * kf / (2 * pi)
    assert abs(local / n0 - 1) < 1e-3
    # squared plane-wave matrix element between two guiding centres
    qx, qy = 0.7 / np.sqrt(l2), 12 * h / l2
    element = np.sum(phi * np.roll(phi, 12) * np.exp(1j * qx * x)) * h
    assert abs(abs(element)**2 / np.exp(-(qx**2 + qy**2) * l2 / 2) - 1) < 3e-3
    # full Boltzmann solution; forward scattering must not matter
    for factor in (1.0, 5.0):
        solved = boltzmann_rho(l2, n0, mass0, gamma0, factor)
        assert abs(solved / rho_formula(l2, n0, mass0, gamma0) - 1) < 3e-3

weak = [kubo_rho(l2, 1 / (2 * pi**2), 1.0, 0.002 * pi)[0]
        for l2 in (1.0, 1 / 1.5)]
weak_exponent = np.log(weak[1] / weak[0]) / np.log(1.5)
weak_ratio = weak[0] / rho_formula(1.0, 1 / (2 * pi**2), 1.0, 0.002 * pi)
assert abs(weak_ratio - 1) < 2e-3 and abs(weak_exponent - 2) < 5e-3

# reflection by one defect: thin barrier transfer matrix against delta result
for g in (0.1, 1.0, 4.0):
    k, width = 0.8, 1e-4          # unit mass, so velocity equals k
    transfer = expm(np.array([[0, 1], [2 * g / width - k**2, 0]]) * width)
    left = np.linalg.solve(transfer, np.array([1, 1j * k]))
    incoming = (left[0] + left[1] / (1j * k)) / 2
    reflected = (left[0] - left[1] / (1j * k)) / 2
    reflection = abs(reflected / incoming)**2
    assert abs(reflection / (g**2 / (g**2 + k**2)) - 1) < 2e-3

assert abs((thermal_sigma(0.05) - 1) / 0.05**2 / (pi**2 / 12) - 1) < 0.03

# ---- worked example: wide, remotely doped In0.53Ga0.47As layer ----
# The alloy potential is left unscreened.  Static screening by the electrons
# would roughly halve the alloy rate at 10 to 12 T and lower the field exponent
# to about 1.4-1.6, so the B^2 values below describe unscreened disorder only.
mass_ratio, g_factor, eps_r, gap_ev = 0.043, 4.0, 13.9, 0.8
n_cm3, temperature, layer_nm = 3e16, 2.0, 200.0
x_in, alloy_ev, lattice_nm = 0.53, 0.5, 0.587
charged_cm3, deform_ev, elastic_pa = 1e15, 7.0, 1.2e11

mev = sc.e * 1e-3
inv_mass = sc.hbar**2 / (mass_ratio * sc.m_e) / mev * 1e18
mass = 1 / inv_mass
n = n_cm3 * 1e-21
kt = sc.k * temperature / mev
cell = lattice_nm**3 / 4
gamma = x_in * (1 - x_in) * (alloy_ev * 1e3)**2 * cell
ohm_cm = sc.hbar / sc.e**2 * 1e-7        # converts nm to ohm cm
coulomb = sc.e**2 / (sc.epsilon_0 * eps_r) / mev * 1e9      # meV nm

# random alloy: variance of the potential integrated over 200 cells
rng = np.random.default_rng(7)
filled = (rng.random((20000, 200)) < x_in).sum(axis=1)
sampled = np.var(filled * alloy_ev * 1e3 * cell) / (200 * cell)
assert abs(sampled / gamma - 1) < 0.04


def length2(b):
    return sc.hbar / (sc.e * b) * 1e18


def fermi_energy(b):
    return (2 * pi**2 * length2(b) * n)**2 * inv_mass / 2


def spin_gap(b):
    return g_factor * sc.value('Bohr magneton') * b / mev


def charged_fraction(b):
    """Born ratio of charged-impurity to unscreened alloy backscattering.

    For an impurity centred on an orbital the Born parameter exceeds 1 at
    10 and 12 T, so the Born rate overstates the charged part there.
    """
    l2 = length2(b)
    kf = 2 * pi**2 * l2 * n
    screening2 = coulomb / (2 * pi**2 * l2 * kf * inv_mass)
    strength = quad(lambda q: q / (2 * pi) * np.exp(-q * q * l2 / 2)
                    * (coulomb / (q * q + 4 * kf**2 + screening2))**2,
                    0, 12 / np.sqrt(l2))[0]
    return charged_cm3 * 1e-21 * strength / (gamma / (2 * pi * l2))


def nonparabolic_factor(b):
    """Resistivity factor from the squared Fermi velocity of a Kane band."""
    l2, gap = length2(b), gap_ev * 1e3
    kf = 2 * pi**2 * l2 * n

    def band(k):
        parabolic = inv_mass / (2 * l2) + inv_mass * k * k / 2
        return gap / 2 * (np.sqrt(1 + 4 * parabolic / gap) - 1)
    dk = 1e-3 * kf
    velocity = (band(kf + dk) - band(kf - dk)) / (2 * dk)
    return (kf * inv_mass / velocity)**2


onset = brentq(lambda b: fermi_energy(b) - spin_gap(b), 1, 50)
print("INPUTS (rough typical values)")
print(f"mass = {mass_ratio} m_e; |g| = {g_factor}; eps_r = {eps_r}")
print(f"density = {n_cm3:.1e} cm^-3; temperature = {temperature} K")
print(f"In fraction = {x_in}; alloy potential U = {alloy_ev} eV")
print(f"lattice constant = {lattice_nm} nm; layer width = {layer_nm} nm")
print(f"band gap = {gap_ev} eV; charged background = {charged_cm3:.1e} cm^-3")
print(f"deformation potential = {deform_ev} eV; modulus = {elastic_pa:.1e} Pa")
print("DERIVED INPUTS")
print(f"volume per cation = {cell:.4f} nm^3")
print(f"disorder strength gamma = {gamma:.1f} meV^2 nm^3")
print(f"kB T = {kt:.4f} meV")
print(f"onset of full spin polarization = {onset:.2f} T")

rho, rho_kubo = {}, {}
for b in (10.0, 11.0, 12.0):
    l2 = length2(b)
    kf = 2 * pi**2 * l2 * n
    v, ef = kf * inv_mass, fermi_energy(b)
    back = gamma / (2 * pi * l2 * v)
    rho[b] = rho_formula(l2, n, mass, gamma) * ohm_cm
    si = ((mass_ratio * sc.m_e)**2 * gamma * mev**2 * 1e-27 * b**2
          / (2 * pi**3 * sc.hbar**5 * (n_cm3 * 1e6)**2)) * 100
    assert abs(si / rho[b] - 1) < 1e-9
    kubo, mu, edge = kubo_rho(l2, n, mass, gamma)
    rho_kubo[b] = kubo * ohm_cm
    assert b > onset and spin_gap(b) + edge > mu
    print(f"FIELD B = {b:.0f} T")
    print(f"magnetic length = {np.sqrt(l2):.3f} nm; kF = {kf:.5f} nm^-1")
    print(f"E_F = {ef:.4f} meV; spin gap = {spin_gap(b):.3f} meV")
    print(f"hbar W = {back:.4f} meV; backscattering path = {v/back:.0f} nm")
    print(f"rho_zz, B^2 formula = {rho[b]*1e3:.4f} mohm cm")
    print(f"rho_zz, self-consistent Born = {rho_kubo[b]*1e3:.4f} mohm cm")

print("SCALING AND TESTS")
print(f"formula ratio rho(12 T)/rho(10 T) = {rho[12.0]/rho[10.0]:.4f}")
local_exponent = np.log(rho_kubo[12.0] / rho_kubo[10.0]) / np.log(1.2)
print(f"self-consistent Born exponent, 10 to 12 T = {local_exponent:.3f}")
print(f"weak-disorder Kubo exponent = {weak_exponent:.4f}")
print(f"weak-disorder Kubo/formula resistivity = {weak_ratio:.5f}")
print("NEGLECTED EFFECTS (screening of the alloy potential not estimated)")
for b in (10.0, 12.0):
    ef = fermi_energy(b)
    l2 = length2(b)
    v = 2 * pi**2 * l2 * n * inv_mass
    back = gamma / (2 * pi * l2 * v)
    print(f"{b:.0f} T: kBT/E_F = {kt/ef:.3f}; "
          f"sigma(T)/sigma(0) = {thermal_sigma(kt/ef):.4f}")
    print(f"{b:.0f} T: upper-spin Boltzmann factor = "
          f"{np.exp(-(spin_gap(b)-ef)/kt):.2e}")
    print(f"{b:.0f} T: nonparabolic rho factor (velocity only) = {nonparabolic_factor(b):.4f}")
    print(f"{b:.0f} T: charged/unscreened-alloy backscattering (Born) = {charged_fraction(b):.3f}")
    print(f"{b:.0f} T: hbar W/E_F = {back/ef:.3f}; hbar W/kBT = {back/kt:.2f}")
    print(f"{b:.0f} T: magnetic length/layer width = {np.sqrt(l2)/layer_nm:.4f}")
    one_defect = alloy_ev * 1e3 * cell / (2 * pi * l2 * v)
    print(f"{b:.0f} T: single-site g/(hbar v_F) = {one_defect:.2e}")
phonon = (deform_ev * 1e3)**2 * kt / (elastic_pa * 1e-27 / mev)
print(f"deformation-potential phonon/alloy strength (equipartition) = {phonon/gamma:.4f}")
bohr = 4 * pi * inv_mass / coulomb
print(f"zero-field interaction parameter r_s = {(3/(4*pi*n))**(1/3)/bohr:.3f}")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough typical values)
mass = 0.043 m_e; |g| = 4.0; eps_r = 13.9
density = 3.0e+16 cm^-3; temperature = 2.0 K
In fraction = 0.53; alloy potential U = 0.5 eV
lattice constant = 0.587 nm; layer width = 200.0 nm
band gap = 0.8 eV; charged background = 1.0e+15 cm^-3
deformation potential = 7.0 eV; modulus = 1.2e+11 Pa
DERIVED INPUTS
volume per cation = 0.0506 nm^3
disorder strength gamma = 3149.0 meV^2 nm^3
kB T = 0.1723 meV
onset of full spin polarization = 8.35 T
FIELD B = 10 T
magnetic length = 8.113 nm; kF = 0.03898 nm^-1
E_F = 1.3461 meV; spin gap = 2.315 meV
hbar W = 0.1102 meV; backscattering path = 627 nm
rho_zz, B^2 formula = 1.7037 mohm cm
rho_zz, self-consistent Born = 1.6981 mohm cm
FIELD B = 11 T
magnetic length = 7.735 nm; kF = 0.03543 nm^-1
E_F = 1.1125 meV; spin gap = 2.547 meV
hbar W = 0.1334 meV; backscattering path = 471 nm
rho_zz, B^2 formula = 2.0615 mohm cm
rho_zz, self-consistent Born = 2.0472 mohm cm
FIELD B = 12 T
magnetic length = 7.406 nm; kF = 0.03248 nm^-1
E_F = 0.9348 meV; spin gap = 2.778 meV
hbar W = 0.1587 meV; backscattering path = 363 nm
rho_zz, B^2 formula = 2.4534 mohm cm
rho_zz, self-consistent Born = 2.4202 mohm cm
SCALING AND TESTS
formula ratio rho(12 T)/rho(10 T) = 1.4400
self-consistent Born exponent, 10 to 12 T = 1.944
weak-disorder Kubo exponent = 1.9999
weak-disorder Kubo/formula resistivity = 1.00000
NEGLECTED EFFECTS (screening of the alloy potential not estimated)
10 T: kBT/E_F = 0.128; sigma(T)/sigma(0) = 1.0145
10 T: upper-spin Boltzmann factor = 3.61e-03
10 T: nonparabolic rho factor (velocity only) = 1.0740
10 T: charged/unscreened-alloy backscattering (Born) = 0.413
10 T: hbar W/E_F = 0.082; hbar W/kBT = 0.64
10 T: magnetic length/layer width = 0.0406
10 T: single-site g/(hbar v_F) = 8.85e-04
12 T: kBT/E_F = 0.184; sigma(T)/sigma(0) = 1.0325
12 T: upper-spin Boltzmann factor = 2.26e-05
12 T: nonparabolic rho factor (velocity only) = 1.0854
12 T: charged/unscreened-alloy backscattering (Born) = 0.280
12 T: hbar W/E_F = 0.170; hbar W/kBT = 0.92
12 T: magnetic length/layer width = 0.0370
12 T: single-site g/(hbar v_F) = 1.27e-03
deformation-potential phonon/alloy strength (equipartition) = 0.0036
zero-field interaction parameter r_s = 1.167
done: every assertion held
```
